\section*{Low-temperature mobility of graded AlGaN slabs and donor-doped GaN}

\section{Definitions and conventions}

Two n-type layers are compared at the same electron density $n$. The \emph{slab} is AlGaN grown on Ga-face GaN, with its aluminium fraction rising linearly from $0$ to $x_t$ over a thickness $d$. It contains no intentional donors. The \emph{donor layer} is GaN with a density $N_D$ of shallow donors. Both contain residual acceptors of density $N_A$, all negatively charged.

The charge of an electron is $-e$, $m$ is its effective mass, $\varepsilon$ the static permittivity and $\mu=e\tau/m$ the mobility, with $\tau$ the momentum relaxation time. The growth axis is $z$. The band is isotropic and parabolic, and $m$ and $\varepsilon$ are the same in both layers. Energies are measured from the conduction-band edge $E_c$. Two combinations shorten the arithmetic:
\[
a=\frac{4\pi\varepsilon\hbar^2}{me^2},\qquad
\frac{\hbar^2}{m}=0.381\ \mathrm{eV\,nm^2}\quad(m=0.2\,m_e).
\]
The first is the donor Bohr radius, $2.355$ nm for a relative permittivity of $8.9$.

The mobility difference comes from what scatters the electrons. Freeze-out is a separate matter: it removes carriers from a donor layer, and its effect on the mobility of those that remain has no fixed sign.

\section{Electrons without donors}

On Ga-face material the polarization points towards the substrate, so $P_z<0$, and its magnitude grows with aluminium content. If it grows by $\Delta P$ across the slab, linearly in the aluminium fraction, the bound charge density is
\begin{equation}
\rho=-\frac{dP_z}{dz}=\frac{\Delta P}{d}\equiv eN_p .
\end{equation}
With $\Delta P=2.4\ \mu\mathrm{C/cm^2}$ and $d=100$ nm, $N_p=1.498\times10^{18}\ \mathrm{cm^{-3}}$. The linear law is an idealization: in real AlGaN the polarization is bowed in composition, so a linear grade gives a charge density that rises by some tens of percent from the bottom of the slab to the top.

Let $\phi$ be the electrostatic potential and $\Delta E_c$ the band-edge rise due to composition. Inside the slab
\begin{equation}
\varepsilon\phi''=-e(N_p-N_A-n),\qquad
E_c(z)=\Delta E_c\frac{z}{d}-e\phi+\text{const}.
\end{equation}
A uniform density requires a flat $E_c$. Then $\phi$ is linear in $z$, $\phi''=0$, and
\begin{equation}
n=N_p-N_A=1.398\times10^{18}\ \mathrm{cm^{-3}}\quad\text{for } N_A=10^{17}\ \mathrm{cm^{-3}}.
\end{equation}
No temperature enters. Cooling moves the Fermi level relative to $E_c$, but the fixed charge still demands the same number of electrons. The charge is a property of the crystal as a whole, and its smooth average offers no localized level in which an electron could be trapped.

Near the surface the slab is depleted. Define $u=(E_F-E_c)/e$, which differs from $\phi$ by a linear function, so $u''=-en/\varepsilon$ in the depleted region, $n$ being the interior density. Taking $u\approx0$ and $u'=0$ at its inner edge, two integrations over the width $w$ give a drop $enw^2/2\varepsilon$. This equals $\Phi_b/e$, where $\Phi_b$ is the surface barrier energy:
\begin{equation}
w=\sqrt{\frac{2\varepsilon\Phi_b}{e^2n}}=26.5\ \mathrm{nm}\quad(\Phi_b=1\ \mathrm{eV}).
\end{equation}
The sheet density $n_s$ follows from Gauss's law. The field vanishes deep in the neutral buffer, so $\varepsilon\phi'(d)=-e(nd-n_s)$. Also $\phi'(d)=u'(d)+\Delta E_c/(ed)$ and $u'(d)=-enw/\varepsilon$. Therefore
\begin{equation}
n_s=n(d-w)+\frac{\varepsilon\Delta E_c}{e^2d}
=1.05\times10^{13}\ \mathrm{cm^{-2}}\quad(\Delta E_c=0.5\ \mathrm{eV}).
\end{equation}
The "peak depletion field" in the numerical output is $|u'(d)|$, the slope of $E_c$ divided by $e$; the electric field $|\phi'(d)|$ is smaller by $\Delta E_c/(ed)=0.05$ MV/cm. A numerical solution of Poisson's equation with Fermi statistics, at fixed barrier, gives $1.049\times10^{13}$ at 20 K and $1.058\times10^{13}\ \mathrm{cm^{-2}}$ at 300 K.

\section{Freeze-out of donors}

An isolated donor is either empty, with statistical weight 1, or holds one electron of either spin at energy $-E_D$, with weight $2e^{(E_F+E_D)/k_BT}$. Double occupation is excluded by repulsion. The ratio of ionized to neutral donors is thus $\tfrac12e^{-(E_F+E_D)/k_BT}$. For a dilute electron gas $n=N_ce^{E_F/k_BT}$, with $N_c=2(mk_BT/2\pi\hbar^2)^{3/2}$. Multiplying the two relations removes $E_F$. Neutrality sets the ionized density to $n+N_A$ and the neutral density to $N_D-N_A-n$, so
\begin{equation}
\frac{n(n+N_A)}{N_D-N_A-n}=\frac{N_c}{2}\,e^{-E_D/k_BT}.
\end{equation}
When $n$ is much smaller than both $N_A$ and $N_D-N_A$ this becomes $n\simeq (N_c/2)\,[(N_D-N_A)/N_A]\,e^{-E_D/k_BT}$.

This law needs donors whose orbits hardly overlap. The Mott criterion $N_D^{1/3}a\approx0.25$ places the limit near $1.2\times10^{18}\ \mathrm{cm^{-3}}$. A donor layer matching the 100 nm slab has $N_D=N_p$, slightly above that rough limit. It is therefore taken as fully ionized, which grants it all its carriers.

Freeze-out is seen clearly in a pair ten times more dilute: a slab graded over 1000 nm and a layer with $N_D=1.5\times10^{17}$ and $N_A=10^{16}\ \mathrm{cm^{-3}}$. Fully ionized, each has $n=1.4\times10^{17}\ \mathrm{cm^{-3}}$. The hydrogenic depth is $E_D=e^2/(8\pi\varepsilon a)=34$ meV. Full charge neutrality then leaves $1.75\times10^{16}\ \mathrm{cm^{-3}}$ band electrons in the donor layer at 100 K, one eighth of the total, and about $6\times10^{8}\ \mathrm{cm^{-3}}$ at 20 K. The slab still has $1.4\times10^{17}\ \mathrm{cm^{-3}}$ at 20 K.

Two limits apply to this example. The donor numbers use the depth of an isolated donor, which interactions already reduce at this density. A depth of 20 meV, for instance, would leave about $4\times10^{16}\ \mathrm{cm^{-3}}$ at 100 K and $2.5\times10^{12}\ \mathrm{cm^{-3}}$ at 20 K: freeze-out remains, but its size is very sensitive to the depth. The 1000 nm slab is an idealization too, since a layer this thick graded to $x_t=0.3$ on GaN would probably crack or relax its strain, which alters the polarization.

\section{Relaxation by static disorder}

Return to the dense pair. Its electrons are degenerate: $k=(3\pi^2n)^{1/3}=0.346\ \mathrm{nm^{-1}}$ and $E_F=\hbar^2k^2/2m=22.8$ meV, against $k_BT=1.7$ meV at 20 K. Relaxation at the Fermi energy then determines the mobility.

Let the random potential energy have zero mean and let its squared matrix element, averaged over disorder, be $W(Q)/V$ in a volume $V$, where $Q$ is the transferred wave number. Scattering through $\theta$ removes a fraction $1-\cos\theta$ of the forward momentum. Fermi's golden rule gives
\[
\frac1\tau=\frac{2\pi}{\hbar}\int\frac{d^3k'}{(2\pi)^3}\,W(Q)(1-\cos\theta)\,\delta(E_{k'}-E_k).
\]
The radial integral over the delta function yields $mk/\hbar^2$ and the azimuth yields $2\pi$. Since $Q^2=2k^2(1-\cos\theta)\equiv y$, we have $1-\cos\theta=y/2k^2$ and $|d\cos\theta|=dy/2k^2$, so
\begin{equation}
\frac1\tau=\frac{mk}{2\pi\hbar^3}\int_{-1}^{1}W(1-\cos\theta)\,d\cos\theta
=\frac{m}{8\pi\hbar^3k^3}\int_0^{4k^2}yW\,dy .
\label{eq:rate}
\end{equation}

Electrons screen charges. In the Thomas--Fermi approximation a potential $\phi$ raises the electron density by $e\phi\,dn/dE_F$. Poisson's equation for an external charge component $\rho_Q$ becomes $\varepsilon Q^2\phi_Q=\rho_Q-e^2(dn/dE_F)\phi_Q$, hence
\begin{equation}
\phi_Q=\frac{\rho_Q}{\varepsilon(Q^2+q^2)},\qquad
q^2=\frac{e^2}{\varepsilon}\frac{dn}{dE_F}=\frac{3e^2n}{2\varepsilon E_F}=\frac{4k}{\pi a}.
\end{equation}
The third form uses $n\propto E_F^{3/2}$ and the last uses $n=k^3/3\pi^2$. The ratio that controls the angular spread is $b=4k^2/q^2=\pi ka=2.56$.

\section{The cost of ionized donors}

For $N_I$ independently placed single charges, $W=N_I(e^2/\varepsilon)^2/(y+q^2)^2$. Writing $y=(y+q^2)-q^2$ gives
\[
\int_0^{4k^2}\frac{y\,dy}{(y+q^2)^2}=\ln(1+b)-\frac{b}{1+b}\equiv L(b).
\]
Insert this into (\ref{eq:rate}), use $e^4m^2/(16\pi^2\varepsilon^2\hbar^4)=1/a^2$, and then $k^3=3\pi^2n$:
\begin{equation}
\frac1\tau=\frac{N_Ime^4L}{8\pi\varepsilon^2\hbar^3k^3}
=\frac{2\hbar L}{3\pi ma^2}\frac{N_I}{n},\qquad
\mu=\frac{3\pi}{2}\frac{ea^2}{\hbar}\frac{n}{N_IL}.
\label{eq:imp}
\end{equation}
If every electron brings its own donor, $n/N_I$ stays near one. Adding donors makes the electrons faster but adds scatterers in proportion, and their density cannot be reduced separately.

The prefactor is $4.712\times84.3=397\ \mathrm{cm^2/Vs}$. The donor layer has $N_I=N_D+N_A=1.598\times10^{18}\ \mathrm{cm^{-3}}$ and $L=0.5505$, so
\[
\mu=397\times\frac{1.398}{1.598}\times\frac1{0.5505}\simeq631\ \mathrm{cm^2/Vs}.
\]
Averaging $\tau$ over the Fermi distribution at 20 K, with $q$ held fixed, changes this by about 1.4\% at fixed density (1.7\% if the chemical potential is left at $E_F$, as in the numerical output).

The larger doubt is the Born approximation in (\ref{eq:imp}), because $ka=0.815$ is not large. It can be replaced by phase shifts $\delta_l$ of the same screened potential. The amplitude is $f=k^{-1}\sum_l(2l+1)e^{i\delta_l}\sin\delta_l\,P_l(\cos\theta)$. In $\int(1-\cos\theta)|f|^2d\Omega$, the unit term gives $(4\pi/k^2)\sum(2l+1)\sin^2\delta_l$. The cosine couples only neighbouring $l$ and gives $(4\pi/k^2)\sum2(l+1)\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1})$. Splitting $2l+1=(l+1)+l$ and shifting the index in the second part, and using $\sin^2A+\sin^2B-2\sin A\sin B\cos(A-B)=\sin^2(A-B)$, the difference is
\begin{equation}
\sigma_{tr}=\frac{4\pi}{k^2}\sum_{l\ge0}(l+1)\sin^2(\delta_l-\delta_{l+1}),\qquad
\frac1\tau=N_I\frac{\hbar k}{m}\sigma_{tr}.
\end{equation}
Evaluated for attractive donors and repulsive acceptors separately, this lowers the donor-layer mobility to $371\ \mathrm{cm^2/Vs}$. The Born value is thus 70\% above the partial-wave value. For a test charge of $0.002e$ the two methods agree within 2\%, as they should for a weak potential. The partial waves still assume linear screening and independent centres. At this $q$ the screened donor potential still binds one level very weakly, by about 0.6 meV, less than $k_BT$ at 20 K; this is ignored. Linear screening is not fully consistent here: by the Friedel sum rule the phase shifts of a donor should account for one screening electron, but they give 1.3. Adjusting $q$ separately for donors and acceptors until the rule holds raises the donor-layer mobility to about $440\ \mathrm{cm^2/Vs}$ and lowers the slab-to-donor ratio found below from 6.2 to about 5.

\section{The cost of the alloy}

The smooth part of the polarization charge is already in the band profile and causes no momentum relaxation. What remains is the random placement of aluminium. Let a cation site of volume $\Omega$ hold aluminium with probability $x$. Its occupation has variance $x(1-x)$, independent of other sites. If the deviation acts as a contact potential of strength $V_0\Omega$, summing variances over $V/\Omega$ sites gives a spectrum independent of $Q$, $W=\Omega V_0^2X$, where $X$ is the mean of $x(1-x)$. The angular integral in (\ref{eq:rate}) is then 2, and
\begin{equation}
\frac1{\tau_a}=\frac{mk\Omega V_0^2X}{\pi\hbar^3},\qquad
\mu_a=\frac{\pi e}{\hbar}\frac{(\hbar^2/m)^2}{k\Omega V_0^2X}.
\end{equation}
Electrons occupy compositions from $0$ to $x_e=x_t(1-w/d)=0.22$ for $x_t=0.3$, so $X=x_e/2-x_e^2/3=0.094$. With $\Omega=0.02285\ \mathrm{nm^3}$ and $V_0=1.8$ eV,
\[
\frac{(\hbar^2/m)^2}{k\Omega V_0^2X}=\frac{0.145}{0.00241}\ \mathrm{nm^2}\simeq60\ \mathrm{nm^2},
\qquad \mu_a\simeq2880\ \mathrm{cm^2/Vs}.
\]
The alloy potential is left unscreened, as is conventional, unlike the charges. This is a cautious choice: applying the Thomas--Fermi factor $y^2/(y+q^2)^2$ to $W$ would raise $\mu_a$ to about $7600$ and the total slab mobility found below to about $4600\ \mathrm{cm^2/Vs}$. Averaging rates over composition suits electrons that sample the whole slab between collisions. Their mean free path, 53 nm, is comparable with the 73 nm filled thickness, so this is an approximation. The opposite limit, in which each composition conducts with its own local mobility, would raise the total slab mobility found below from about 2300 to about $3600\ \mathrm{cm^2/Vs}$.

Random aluminium also makes the polarization charge grainy. Each aluminium site carries an extra dipole $p=(\Delta P/x_t)\Omega$ along $z$, whose charge component has magnitude $pQ_z$. With $Q_z^2$ replaced by its orientation average $Q^2/3$,
\[
W=\frac{X}{3\Omega}\left(\frac{ep}{\varepsilon}\right)^2\frac{y}{(y+q^2)^2},\quad
\int_0^{4k^2}\frac{y^2dy}{(y+q^2)^2}=q^2\left[b-2\ln(1+b)+\frac b{1+b}\right].
\]
The integral follows from $y^2=(y+q^2)^2-2q^2(y+q^2)+q^4$. The contact amplitude is real and the dipole amplitude imaginary, so they do not interfere. This gives a dipole mobility of $22\,500\ \mathrm{cm^2/Vs}$. The orientation average overstates the rate for motion in the plane of the layer: there $Q_z^2Q_x^2$ averages to $Q^4/15$, not $Q^4/9$, which reduces the rate by a factor $3/5$ and raises the mobility to about $37\,500\ \mathrm{cm^2/Vs}$. The lower mobility is kept below as a cautious choice. Either way, graininess of the doping charge is a small correction here.

\section{The two layers side by side}

Relaxation rates at the Fermi energy are added, so inverse mobilities add. The slab also has its acceptors, which alone allow $24\,400\ \mathrm{cm^2/Vs}$ in the partial-wave calculation:
\[
\frac1{\mu_{slab}}=\frac1{2880}+\frac1{22\,500}+\frac1{24\,400},\qquad
\mu_{slab}\simeq2310\ \mathrm{cm^2/Vs}.
\]
This is 6.2 times the donor-layer value. In the Born approximation throughout, the slab has $2040\ \mathrm{cm^2/Vs}$ and the ratio is 3.2. The ratio depends on the treatment of the donors; the ordering does not.

Since the acceptors are common, the condition for a slab advantage is
\begin{equation}
\frac1{\tau_a}+\frac1{\tau_{dip}}<\frac1{\tau_{donors}} .
\end{equation}
It could fail. In Born approximation the $N_D$ donors alone allow $397\times0.933/0.5505=673\ \mathrm{cm^2/Vs}$. With all else fixed, $\mu_a$ would have to fall to about $690\ \mathrm{cm^2/Vs}$ for equality. As $\mu_a\propto V_0^{-2}$, that needs $V_0\approx3.7$ eV, twice the value used. This is only a rough threshold, because the Born approximation is itself inaccurate by tens of percent for so strong a short-range potential.

At high density, $b\gg1$, the donor rate with $N_I\simeq n$ grows as $L\simeq\ln b-1$, while the alloy rate at fixed $X$ grows as $k\propto n^{1/3}$. The slab's relative advantage then shrinks, although its mobility need not yet be the lower one.

\section{What freeze-out does to the mobility}

In the dilute donor layer, cooling to 20 K reduces the ionized centres from $N_D+N_A=1.6\times10^{17}$ to $n+2N_A=2\times10^{16}\ \mathrm{cm^{-3}}$, a factor of 8. This favours mobility. The electrons also lose speed: their energy changes from $E_F=4.9$ meV, had they remained degenerate, to a mean thermal $2.6$ meV. At fixed $L$, (\ref{eq:imp}) implies $\tau\propto E^{3/2}/N_I$, so the net factor would be $8\times(2.6/4.9)^{3/2}\approx3$ in favour of the frozen layer.

But $L$ is not fixed. Before freezing, $k=0.16\ \mathrm{nm^{-1}}$, $b=1.2$ and $L=0.24$. Afterwards, if free carriers alone screen, $dn/dE_F=n/k_BT$ and $q^2=e^2n/(\varepsilon k_BT)\approx7\times10^{-10}\ \mathrm{nm^{-2}}$, which gives $b\approx8\times10^7$ and $L\approx17$. That lengthens the list of distant, weak deflections and reverses the result: $\tau$ falls by a factor of about 20. This is an extreme bound, because the screening length $1/q\approx38\ \mu$m far exceeds the 37 nm spacing of the ions. Rearrangement of charge among the donors screens like a carrier density $N_A(1-N_A/N_D)$, which brings $L$ back to about 1 and leaves $\tau$ at about 0.8 of its unfrozen value; neutral donors would add scattering. The sign therefore depends on details outside this model. The secure consequence of freeze-out is loss of conduction through loss of $n$; the slab avoids it and also keeps, within this model, its moderately degenerate ($E_F\approx3k_BT$ at 20 K) and well-screened electrons.

\section{Real layers}

The parameters are rough typical values for graded AlGaN channels of the kind used in polarization-doped field-effect transistors. Low-temperature mobilities of such slabs are roughly in the low thousands of $\mathrm{cm^2/Vs}$, the size found here. This is a consistency check rather than an independent test, because alloy potentials such as $V_0$ are themselves usually inferred from mobility data. Real layers also contain dislocations. Take a density of $10^9\ \mathrm{cm^{-2}}$, with one electron charge per lattice period $c$ along each line. The golden rule gives a dislocation-limited mobility of $2700\ \mathrm{cm^2/Vs}$, and the dislocation entries in the numerical output rest on it, but it fails here: the line potential has the scale $e^2/(2\pi\varepsilon c)\approx0.6$ eV, far above the Fermi energy. A better picture is a cylinder emptied of electrons, of radius $R=(\pi nc)^{-1/2}\approx21$ nm, from which electrons bounce. Its transport width is roughly $8R/3$, which puts the dislocation-limited mobility near $10^5\ \mathrm{cm^2/Vs}$. In this model such lines change the mobility of either layer by only a few percent. Interface roughness, mass variation and impurity-band conduction are left out. About eight subbands are occupied, so the three-dimensional treatment is reasonable but not sharp.

The comparison is for low temperature. At 300 K, absorption of optical phonons, estimated without screening for electrons at the Fermi energy and with each absorption counted as a complete loss of momentum, limits the mobility to roughly $2700\ \mathrm{cm^2/Vs}$. The electrons are no longer degenerate at this temperature, and those above the phonon energy can also emit phonons; including this and averaging over the Fermi distribution lowers the limit to about $2100\ \mathrm{cm^2/Vs}$. Solving the Boltzmann equation with the momentum retained after each event gives about $2400$ to $2500\ \mathrm{cm^2/Vs}$ instead. A similar extra rate in both layers narrows their ratio, whereas at 20 K this absorption is negligible. The main input values and the separate contributions are listed in the numerical output; the phonon energy (91 meV), the high-frequency relative permittivity (5.35) and the lattice constants are set in the program.

\section*{Table of computed values}
\begin{verbatim}
Input mass / electron mass: 0.2
Input static permittivity: 8.9
Input top Al fraction: 0.3
Input polarization change: 2.4 uC/cm2
Input slab thickness: 100 nm
Input band step: 0.5 eV
Input surface barrier: 1 eV
Input alloy potential: 1.8 eV
Volume per cation: 0.02285 nm3
Residual acceptors: 1e+17 cm-3
Polarization charge = donors: 1.498e+18 cm-3
Electron density n: 1.398e+18 cm-3
Depletion width: 26.53 nm
Peak depletion field: 0.754 MV/cm
Sheet density, formula: 1.052e+13 cm-2
Sheet density, Poisson 20 K: 1.049e+13 cm-2
Sheet density, Poisson 300 K: 1.058e+13 cm-2
Fermi wave number: 0.3459 nm-1
Fermi energy: 22.79 meV
Thermal energy at 20 K: 1.723 meV
Screening wave number: 0.4325 nm-1
b: 2.559
L(b): 0.5505
Donor Bohr radius: 2.355 nm
k times Bohr radius: 0.815
Mott density, rough criterion: 1.2e+18 cm-3
Donor layer mobility, Born: 631 cm2/Vs
Donor layer mobility, waves: 371 cm2/Vs
Thermal average / Fermi value: 1.017
Mean x(1-x): 0.09402
Random lattice x(1-x): 0.0929
Alloy mobility: 2.88e+03 cm2/Vs
Random-dipole mobility: 2.25e+04 cm2/Vs
Residual mobility, Born: 1.01e+04 cm2/Vs
Residual mobility, waves: 2.44e+04 cm2/Vs
Slab mobility, Born: 2.04e+03 cm2/Vs
Slab mobility, waves: 2.31e+03 cm2/Vs
Slab/donor ratio, Born: 3.23
Slab/donor ratio, waves: 6.23
Dislocation density: 1e+09 cm-2
Dislocation mobility: 2.7e+03 cm2/Vs
Slab with dislocations: 1.25e+03 cm2/Vs
Donor with dislocations: 326 cm2/Vs
Phonon mobility at 300 K: 2.7e+03 cm2/Vs
Slab mean free path: 52.6 nm
Occupied subbands, estimate: 8.1
Dilute pair: slab thickness: 1000 nm
Dilute pair: donors: 1.498e+17 cm-3
Dilute pair: acceptors: 1e+16 cm-3
Dilute pair: full density: 1.398e+17 cm-3
Hydrogenic donor depth: 34.4 meV
Donor electrons at 100 K: 1.75e+16 cm-3
Donor electrons at 20 K: 6e+08 cm-3
Slab electrons at 20 K: 1.398e+17 cm-3
Ionized centres, unfrozen: 1.6e+17 cm-3
Ionized centres, 20 K: 2e+16 cm-3
Dilute slab Fermi energy: 4.91 meV
Mean thermal energy, 20 K: 2.59 meV
\end{verbatim}
